# Finite-Amplitude Growth of a Linearly Stable Electromigration Void: verification in Python

```python
"""Finite-amplitude growth of a linearly stable void under electromigration.

Result under test: an insulating circular void with isotropic surface diffusion
is linearly stable at every current, yet a large enough elongation grows when
the current is strong.
Scaled law: v_n = d/ds [ chi*E_t + d(kappa)/ds ], with
  v_n    normal speed of the void edge, positive into the metal
  E_t    tangential field divided by the far field; kappa = edge curvature
  chi    (force on atom)*(radius)^2/(atomic volume*surface energy)
Lengths are in void radii R, times in capillary times tau.
The void edge is z = a*w + c0 + c1/w + c2/w^2 + ..., w = exp(i*alpha);
a state vector holds the real numbers (a, c0, c1, ...).
P is the excess perimeter: perimeter/(perimeter of circle of same area) - 1.
"""
import time
import numpy as np
from scipy import constants as const
from scipy.integrate import BDF
from scipy.linalg import expm, eigh
from scipy.optimize import brentq

clock_start = time.perf_counter()


class Void:
    """Spectral description of a void symmetric about the current axis."""

    def __init__(self, modes):
        self.n = modes + 1
        self.M = 3 * modes
        self.alpha = 2 * np.pi * np.arange(self.M) / self.M
        self.power = 1 - np.arange(self.n)
        self.E = np.exp(1j * np.outer(self.alpha, self.power))
        self.E1 = self.E * (1j * self.power)
        self.E2 = self.E * (-self.power.astype(float) ** 2)
        wave = np.fft.fftfreq(self.M, 1 / self.M)
        wave[self.M // 2] = 0.0
        self.ik = 1j * wave[:, None]
        self.sin = np.sin(self.alpha)[:, None]

    def ddalpha(self, values):
        return np.fft.ifft(self.ik * np.fft.fft(values, axis=0), axis=0).real

    def edge(self, c, chi):
        z1, z2 = self.E1 @ c, self.E2 @ c
        g = np.abs(z1)
        kappa = (np.conj(z1) * z2).imag / g**3
        dkappa = self.ddalpha(kappa)
        drive = (-2 * chi * c[0] * self.sin + dkappa) / g
        return z1, g, kappa, dkappa, drive

    def rate(self, state, chi):
        c = state.reshape(self.n, -1)
        z1, g, _, _, drive = self.edge(c, chi)
        q = np.fft.fft(self.ddalpha(drive) / g**2, axis=0)
        half = self.M // 2
        q[1:half + 1] = 0.0
        q[half + 1:] *= 2.0
        motion = -1j * z1 * np.fft.ifft(q, axis=0)
        coeff = np.fft.fft(motion, axis=0)[self.power % self.M].real / self.M
        return coeff.reshape(state.shape)

    def jacobian(self, state, chi, h=1e-6):
        shifted = state[:, None] + h * np.eye(self.n)
        return (self.rate(shifted, chi) - self.rate(state, chi)[:, None]) / h

    def ellipse(self, eps):
        state = np.zeros(self.n)
        state[0], state[2] = np.sqrt(1 + eps**2), eps
        return state

    def area(self, state):
        return np.pi * np.sum(self.power * state**2)

    def perimeter(self, state):
        return 2 * np.pi * np.mean(np.abs(self.E1 @ state))

    def excess(self, state):
        return self.perimeter(state) / (2 * np.sqrt(np.pi * self.area(state))) - 1

    def neck_and_length(self, state):
        z = self.E @ state
        h = z.imag[1:self.M // 2]
        dips = h[1:-1][(h[1:-1] < h[:-2]) & (h[1:-1] <= h[2:])]
        neck = dips.min() if dips.size else np.inf
        return neck, z.real[0] - z.real[self.M // 2]


def evolve(void, eps, chi, neck_stop=0.25, t_end=1.5):
    """Follow an initially elliptic void until it returns or a narrow neck appears."""
    state = void.ellipse(eps)
    area0, p0 = void.area(state), void.excess(state)
    solver = BDF(lambda t, y: void.rate(y, chi), 0.0, state, t_end,
                 rtol=1e-5, atol=1e-9, jac=lambda t, y: void.jacobian(y, chi))
    rows = [(0.0, p0, *void.neck_and_length(state))]
    outcome = "undecided"
    while solver.status == "running" and len(rows) < 3000:
        with np.errstate(all="ignore"):
            solver.step()
        if solver.status == "failed" or np.abs(solver.y[-5:]).max() > 2e-3:
            outcome = "unresolved"
            break
        neck, length = void.neck_and_length(solver.y)
        rows.append((solver.t, void.excess(solver.y), neck, length))
        state = solver.y.copy()
        if rows[-1][1] < 0.02 * p0:
            outcome = "returned"
            break
        if neck < neck_stop or length > 8:
            outcome = "grown"
            break
    return outcome, np.array(rows), abs(void.area(state) / area0 - 1)


def linear_operator(chi, top):
    """Derived operator on cosine amplitudes r_0 ... r_top of the radius."""
    A = np.zeros((top + 1, top + 1))
    for n in range(top + 1):
        A[n, n] = -n**2 * (n**2 - 1)
        if n > 0:
            A[n, n - 1] = -chi * n * (n - 2)
        if n < top:
            A[n, n + 1] = chi * n * (n - 2)
    A[1, 0] *= 2
    return A


def perimeter_operator(chi, top=40):
    """Shape part in variables whose squared length is proportional to P."""
    s = np.sqrt(np.arange(2, top + 1)**2 - 1.0)
    return s[:, None] * linear_operator(chi, top)[2:, 2:] / s[None, :]


def linear_excess(eps, chi, t, top=40):
    start = np.zeros(top - 1)
    start[0] = np.sqrt(3.0) * eps
    return np.sum((expm(perimeter_operator(chi, top) * t) @ start)**2) / 4


# ---- rough inputs for a wide aluminium test line ---------------------------
R, T, j_MA = 1000.0, 500.0, 2.0            # nm, K, MA/cm2
rho_uohm, Z, gamma_SI = 5.0, 5.0, 1.0      # microohm cm, charges, J/m2
omega, D_cm = 0.0166, 1e-8                 # nm3, cm2/s
width, thick = 20000.0, 500.0              # nm
stress, young, k_heat = 1e8, 6.5e10, 200.0  # Pa, Pa, W/(m K)
barrier_spread = 0.05                      # eV
liner_nm, liner_rho = 50.0, 100.0          # nm, microohm cm
kT = const.k * T / const.e
gamma = gamma_SI * 1e-18 / const.e
field = rho_uohm * j_MA                    # V/cm
force = Z * field * 1e-7                   # eV/nm
chi = force * R**2 / (omega * gamma)
site_density = omega**(-2 / 3)
tau = R**4 * kT / (D_cm * 1e14 * site_density * omega**2 * gamma)
hours = tau / 3600

# ---- edge potential: boundary integral equation against the map ------------
v = Void(64)
odd = v.ellipse(0.25)
odd[3] = -0.08
z = v.E @ odd
z1, g, kappa, dkappa, drive = (x[:, 0] for x in v.edge(odd[:, None], chi))
normal = -1j * z1 / g
gap = z[None, :] - z[:, None]
np.fill_diagonal(gap, 1.0)
kernel = (gap * np.conj(normal)[None, :]).real / np.abs(gap)**2
np.fill_diagonal(kernel, kappa / 2)
phi = np.linalg.solve(0.5 * np.eye(v.M) + kernel * g[None, :] / v.M, -z.real)
potential_error = np.abs(phi + 2 * odd[0] * np.cos(v.alpha)).max()
assert potential_error < 1e-8

# ---- perimeter balance and drift speed -------------------------------------
flow, h = v.rate(odd, chi), 1e-7
dL_direct = (v.perimeter(odd + h * flow) - v.perimeter(odd - h * flow)) / (2 * h)
dL_balance = -2 * np.pi * np.mean(dkappa * drive)
assert abs(dL_direct - dL_balance) < 1e-4 * (1 + abs(dL_balance))
big = np.zeros(v.n)
big[0] = 1.3
assert abs(v.rate(big, chi)[1] + 2 * chi / 1.3) < 1e-7 * chi

# ---- linear operator and spectrum from the nonlinear motion ----------------
small = Void(16)
circle = small.ellipse(0.0)
operator_error, slowest, slowest_rest = 0.0, [], []
for test_chi in (5.0, chi, 200.0):
    d = 3e-6
    plus = small.rate(circle[:, None] + d * np.eye(small.n), test_chi)
    minus = small.rate(circle[:, None] - d * np.eye(small.n), test_chi)
    J = (plus - minus) / (2 * d)
    operator_error = max(operator_error,
                         np.abs(J - linear_operator(test_chi, 16)).max())
    slowest.append(np.linalg.eigvals(J[2:, 2:]).real.max())
    slowest_rest.append(np.linalg.eigvals(J[3:, 3:]).real.max())
assert operator_error < 0.05
assert np.allclose(slowest, -12, atol=0.05)
assert max(slowest_rest) < -72 + 0.05

# ---- transient growth of tiny perturbations --------------------------------


def top_growth(x):
    B = perimeter_operator(x)
    return eigh((B + B.T) / 2, eigvals_only=True)[-1]


chi_onset = brentq(top_growth, 1.0, 100.0)
for factor, sign in ((0.85, -1), (1.2, 1)):
    B = perimeter_operator(factor * chi_onset)
    vec = eigh((B + B.T) / 2)[1][:, -1]
    probe = v.ellipse(0.0)
    probe[2:41] = 1e-4 * vec / np.sqrt(np.arange(2, 41)**2 - 1.0)
    _, _, _, dk, dr = v.edge(probe[:, None], factor * chi_onset)
    assert sign * -np.mean(dk * dr) > 0
times = np.linspace(0.0, 0.15, 61)
gain = max(np.linalg.norm(expm(perimeter_operator(chi) * t), 2)**2 for t in times)

# ---- nonlinear runs: tiny, bracketing, weak current ------------------------
coarse = Void(96)
tiny = 5e-4
status, tiny_run, drift_area = evolve(coarse, tiny, chi)
assert status == "returned", status
peak = np.argmax(tiny_run[:, 1])
tiny_gain = tiny_run[peak, 1] / tiny_run[0, 1]
tiny_linear = linear_excess(tiny, chi, tiny_run[peak, 0]) / (0.75 * tiny**2)
assert abs(tiny_run[0, 1] / (0.75 * tiny**2) - 1) < 1e-3
assert abs(tiny_gain / tiny_linear - 1) < 0.05

low, high = tiny, 0.30
low_run = tiny_run
status, high_run, area_error = evolve(coarse, high, chi)
assert status == "grown", (status, high_run[-1])
worst_area = max(drift_area, area_error)
for _ in range(5):
    if time.perf_counter() - clock_start > 11:
        break
    middle = (low + high) / 2
    status, run, area_error = evolve(coarse, middle, chi)
    assert status in ("returned", "grown"), (middle, status, run[-1])
    worst_area = max(worst_area, area_error)
    if status == "grown":
        high, high_run = middle, run
    else:
        low, low_run = middle, run
assert worst_area < 1e-3
weak_status, weak_run, _ = evolve(coarse, 0.30, chi / 10)
assert weak_status == "returned", weak_status

# ---- growing case again, with more modes ----------------------------------
fine_status, fine, _ = evolve(Void(128), high, chi, neck_stop=0.15)
crossed = np.flatnonzero(fine[:, 2] < 0.25)
assert crossed.size, (fine_status, fine[-1])
t_fine, t_coarse = fine[crossed[0], 0], high_run[-1, 0]
assert abs(t_fine / t_coarse - 1) < 0.05
forecast = linear_excess(high, chi, fine[-1, 0])
assert fine[-1, 1] > 3 * forecast
assert fine[-1, 2] < fine[-5, 2]

# ---- neglected effects -----------------------------------------------------
anisotropy = np.exp(barrier_spread / kT)
elastic = stress**2 * R * 1e-9 / (young * gamma_SI)
heating = rho_uohm * 1e-8 * (j_MA * 1e10)**2 * (R * 1e-9)**2 / k_heat
edge_effect = np.pi**2 / 3 * (R / width)**2
shunt = (liner_nm / liner_rho) / (thick / rho_uohm)
thermal = np.sqrt(kT / (3 * np.pi * gamma * thick * R))

print(f"Inputs: radius {R:.0f} nm, T {T:.0f} K, current {j_MA:.1f} MA/cm2")
print(f"Resistivity {rho_uohm:.1f} microohm cm, effective charge size {Z:.1f}")
print(f"Surface energy {gamma_SI:.2f} J/m2 = {gamma:.3f} eV/nm2")
print(f"Atomic volume {omega:.4f} nm3, surface diffusivity {D_cm:.1e} cm2/s")
print(f"Surface site density {site_density:.2f} per nm2, kT {kT:.4f} eV")
print(f"Field {field:.2f} V/cm, force on atom {force:.3e} eV/nm")
print(f"Control parameter chi {chi:.2f} (no unit)")
print(f"Capillary time tau {hours:.1f} h; mode-2 decay time {hours/12:.2f} h")
print(f"Drift speed of circular void {2*chi*R/hours:.1f} nm/h")
print(f"Edge potential, largest error {potential_error:.1e} (scaled)")
print(f"Perimeter rate, direct {dL_direct:.4f}, balance {dL_balance:.4f} (scaled)")
print(f"Linear operator, largest entry error {operator_error:.1e} (1/tau)")
for c, s, r in zip((5.0, chi, 200.0), slowest, slowest_rest):
    print(f"chi {c:6.2f}: slowest rate {s:.3f}, modes 3 up {r:.3f} (1/tau)")
print(f"Transient perimeter growth possible above chi {chi_onset:.2f}")
print(f"Largest linear gain of P at example chi {gain:.2f}")
print(f"Tiny ellipse {tiny:.1e}: peak gain of P {tiny_gain:.3f}, linear {tiny_linear:.3f}")
print(f"Returns: amplitude {low:.4f} R = {low*R:.1f} nm")
print(f"  its axis ratio {(np.sqrt(1+low**2)+low)/(np.sqrt(1+low**2)-low):.3f}, "
      f"peak P {low_run[:,1].max():.4f}, start P {low_run[0,1]:.5f}")
print(f"Grows: amplitude {high:.4f} R = {high*R:.1f} nm")
print(f"  its axis ratio {(np.sqrt(1+high**2)+high)/(np.sqrt(1+high**2)-high):.3f}")
print("Growing void: time h, length nm, neck half-width nm, P")
for t in np.linspace(0, fine[-1, 0], 7):
    row = fine[np.argmin(np.abs(fine[:, 0] - t))]
    neck_text = f"{row[2]*R:.0f}" if np.isfinite(row[2]) else "no neck"
    print(f"  {row[0]*hours:7.2f}  {row[3]*R:7.0f}  {neck_text:>8}  {row[1]:.4f}")
print(f"Linear forecast of P at last time {forecast:.5f}")
print(f"First step with a neck (half-width below 250 nm): 96 modes {t_coarse*hours:.3f} h, 128 modes {t_fine*hours:.3f} h")
print(f"Largest relative area error {worst_area:.1e}")
print(f"Amplitude 0.30 R at chi {chi/10:.2f}: {weak_status}, "
      f"peak P / start P {weak_run[:,1].max()/weak_run[0,1]:.3f}")
print(f"Neglected: mobility ratio for {barrier_spread:.2f} eV barrier spread {anisotropy:.2f}")
print(f"Neglected: elastic/surface energy at {stress/1e6:.0f} MPa {elastic:.3f}")
print(f"Neglected: local Joule heating {heating:.3f} K")
print(f"Neglected: field change from edges of {width:.0f} nm line {edge_effect:.4f}")
print(f"Neglected: liner/metal sheet conductance {shunt:.4f}")
print(f"Thickness {thick:.0f} nm / (pi R) {thick/(np.pi*R):.3f} (below 1: straight wall stable)")
print(f"Thermal mode-2 amplitude {thermal*R:.4f} nm")
print("PASS")
```

It prints:

```
Inputs: radius 1000 nm, T 500 K, current 2.0 MA/cm2
Resistivity 5.0 microohm cm, effective charge size 5.0
Surface energy 1.00 J/m2 = 6.242 eV/nm2
Atomic volume 0.0166 nm3, surface diffusivity 1.0e-08 cm2/s
Surface site density 15.37 per nm2, kT 0.0431 eV
Field 10.00 V/cm, force on atom 5.000e-06 eV/nm
Control parameter chi 48.26 (no unit)
Capillary time tau 452.8 h; mode-2 decay time 37.74 h
Drift speed of circular void 213.1 nm/h
Edge potential, largest error 2.5e-14 (scaled)
Perimeter rate, direct 41.4473, balance 41.4473 (scaled)
Linear operator, largest entry error 2.9e-04 (1/tau)
chi   5.00: slowest rate -12.000, modes 3 up -75.527 (1/tau)
chi  48.26: slowest rate -12.000, modes 3 up -245.496 (1/tau)
chi 200.00: slowest rate -12.000, modes 3 up -953.415 (1/tau)
Transient perimeter growth possible above chi 11.11
Largest linear gain of P at example chi 5.11
Tiny ellipse 5.0e-04: peak gain of P 5.092, linear 5.096
Returns: amplitude 0.0941 R = 94.1 nm
  its axis ratio 1.207, peak P 0.0523, start P 0.00662
Grows: amplitude 0.1035 R = 103.5 nm
  its axis ratio 1.229
Growing void: time h, length nm, neck half-width nm, P
     0.00     2218   no neck  0.0080
     2.01     2271   no neck  0.0154
     4.20     2356   no neck  0.0358
     6.15     2411   no neck  0.0536
     8.12     2458   no neck  0.0702
    10.20     2521   no neck  0.0924
    12.33     2666       149  0.1452
Linear forecast of P at last time 0.03361
First step with a neck (half-width below 250 nm): 96 modes 12.287 h, 128 modes 12.327 h
Largest relative area error 6.9e-07
Amplitude 0.30 R at chi 4.83: returned, peak P / start P 1.000
Neglected: mobility ratio for 0.05 eV barrier spread 3.19
Neglected: elastic/surface energy at 100 MPa 0.154
Neglected: local Joule heating 0.100 K
Neglected: field change from edges of 20000 nm line 0.0082
Neglected: liner/metal sheet conductance 0.0050
Thickness 500 nm / (pi R) 0.159 (below 1: straight wall stable)
Thermal mode-2 amplitude 0.0383 nm
PASS
```
